The Lyddane-Sachs-Teller Relation from the Born-Huang Equations, with a GaAs Check, part 2

For a cubic crystal with two atoms in the primitive cell, the Lyddane-Sachs-Teller relation requires

(ω_LO/ω_TO)² = ε_s/ε_∞.   (1)

Here ω_LO and ω_TO are the long-wave longitudinal and transverse optical frequencies, ε_s is the static relative permittivity at fixed strain, and ε_∞ is the relative permittivity with the ions at rest. The derivation assumes a harmonic, undamped lattice, no free carriers, electrons that follow without delay, and a wavevector q small against the zone boundary but large against that of light. What follows examines these conditions and applies (1) to GaAs, with rough values ħω_LO = 36 meV, ħω_TO = 33 meV, ε_s = 13 and ε_∞ = 11.

Equations are in SI units, and oscillating quantities vary as exp(−iωt). E is the macroscopic electric field, P the polarization, D = ε₀E + P, e the elementary charge and c the speed of light. With s the relative displacement of the two ions, μ their reduced mass, Ω the cell volume and Z* the Born charge,

w = √(μ/Ω) s   (2)

ẅ = b₁₁w + b₁₂E,   (4)

ω_TO² = −b₁₁.   (9)

ε(ω) = ε_∞(ω_LO² − ω²)/(ω_TO² − ω²).   (13)

b₁₂ = Z*e/√(μΩ).   (14)

Z* = (ω_TO/e)√[ε₀μΩ(ε_s − ε_∞)].   (15)

In a crystal of volume V, an electron emits a longitudinal phonon into an empty mode with the squared matrix element

|M_q|² = [e²ħω_LO/(2ε₀Vq²)] C,   (16)

C = (1 − ω_TO²/ω_LO²)/ε_∞ = 1/ε_∞ − 1/ε_s.   (17)

The lattice model, in Hartree atomic units, has polarizable point ions of charge +Z and −Z on a zincblende lattice with cube edge a = 10 bohr. Springs join unlike nearest neighbours and like second neighbours, and resist relative displacement equally in all directions. The model confirmed (1) in the long-wave limit. It gave the same b₁₂ from the polarization and from the force (b12 and b21 in the output).

### Why the strain must be fixed

Zincblende is piezoelectric. A field along one cube axis couples to the shear strain η in the plane of the other two. This adds to the energy density the terms

½c₄₄η² − e₁₄ηE,

where c₄₄ is the shear stiffness at fixed field and e₁₄ the piezoelectric constant. If the crystal is free to shear, the energy is stationary in η:

c₄₄η − e₁₄E = 0,  η = e₁₄E/c₄₄.

The extra polarization is e₁₄η = e₁₄²E/c₄₄, and the permittivity rises by

Δε = e₁₄²/(ε₀c₄₄).

This part does not belong in ε_s. An optical vibration is too fast for the crystal to change its shape as a whole.

The lattice model shows the effect clearly. A wave along x allows strains that vary displacement along x. A field along x needs shear in the yz plane, which such a wave does not contain, so the longitudinal response is at fixed strain. A static transverse field along y does produce shear in the xz plane. For Z = 0.5 it raises the permittivity by 1.4599, against 1.4600 from the formula, with ε_s = 8.8134. Here e₁₄ and c₄₄ are taken from the transverse acoustic wave along x in the same lattice. Springs that resist equally in all directions also resist a rigid rotation, so the stiffness of this wave, 8.4×10⁻³ atomic units, is larger than the stiffness of the model against pure shear, about 3.4×10⁻³. The comparison confirms the formula for the shear carried by the wave. In a stress-free real crystal the two stiffnesses coincide.

For GaAs, the rough magnitudes |e₁₄| = 0.16 C/m² and c₄₄ = 60 GPa give Δε = 0.048; the sign of e₁₄ does not matter here. This is 0.4 percent of ε_s. A capacitance measured below the mechanical resonances of a free sample contains it.

### The GaAs data and what they can prove

The inputs are rough two-figure values: 36 and 33 meV, 13 and 11. Each may be off by half a unit in the last figure. The ratios and their rounding ranges are:

- (ω_LO/ω_TO)² = (36/33)² = 1.190, range 1.123 to 1.261.
- ε_s/ε_∞ = 13/11 = 1.182, range 1.087 to 1.286.

The ranges overlap, so the data are consistent with the relation. The difference of 0.008 between the central values is much smaller than either range, and this closeness carries no weight.

The data do not establish the power of two. The plain ratio ω_LO/ω_TO is 1.091, with range 1.060 to 1.123, and this also overlaps the range of the permittivity ratio. The derivation and the lattice test support the square; the rounded GaAs values merely fail to contradict it. A sharper test needs more figures in all four quantities, taken at one temperature on lightly doped material. It also needs an ε_s obtained without (1), for example from a capacitance corrected for the strain part, or from the refractive index far below the phonon frequencies, extrapolated to zero frequency. A value computed from phonon frequencies through (1) would agree by construction.

Used as a prediction, the relation gives

ε_s = 11×1.190 = 13.1, range 11.8 to 14.5.

For the Born charge take a cube edge of 0.57 nm and masses of 70 and 75 u, again rough. Then

μ = 70×75/145 = 36.2 u,

Ω = 0.57³/4 = 0.0463 nm³,

ω_TO = 33 meV/ħ = 5.01×10¹³ s⁻¹,

and (15) gives Z* = 2.2. Rounding allows ε_s − ε_∞ to lie between 1 and 3. With the other inputs held, Z* then lies between 2.2×√(1/2) = 1.6 and 2.2×√(3/2) = 2.7.

### Error in the scattering strength

The coupling factor C is 0.0140 from the permittivities, with rounding range 0.0070 to 0.0212. From the frequencies and ε_∞ it is 0.0145, with range 0.0095 to 0.0197. The scattering rate is proportional to C when ω_LO and the band are held fixed, so two-figure inputs leave it uncertain by tens of percent.

The magnification follows by differentiation. From C = (1 − ω_TO²/ω_LO²)/ε_∞ at fixed ε_∞ and ω_TO,

dC/C = [2ω_TO²/(ω_LO² − ω_TO²)] dω_LO/ω_LO.

The bracket is 2×33²/(36² − 33²) = 2178/207 = 10.5. An error of 1 percent in one frequency thus changes C by about 10 percent. From C = 1/ε_∞ − 1/ε_s at fixed ε_∞,

dC/C = [ε_∞/(ε_s − ε_∞)] dε_s/ε_s,

and the bracket is 11/2 = 5.5.

An implementation should take three of the four quantities as input and compute the fourth from (1). With four independent inputs the code contains two different values of C, here 0.0140 and 0.0145, and its static and dynamic responses disagree. With ε_∞ taken as exact, the frequencies are the better source of C for GaAs if the relative error of ω_LO/ω_TO is less than about half that of ε_s.

### Free carriers

A doped channel breaks the assumption that there are no free carriers. For n electrons per volume of mass m, a field gives mẍ = −eE, hence x = eE/(mω²). Their polarization is −nex = −ne²E/(mω²). This adds −ε_∞ω_p²/ω² to the permittivity, where

ω_p² = ne²/(ε₀ε_∞m).

A longitudinal mode is a zero of the total permittivity:

ε_∞(ω_LO² − ω²)/(ω_TO² − ω²) = ε_∞ω_p²/ω²,

ω²(ω_LO² − ω²) = ω_p²(ω_TO² − ω²),

ω⁴ − (ω_LO² + ω_p²)ω² + ω_p²ω_TO² = 0.

There are two coupled modes, ω₊ and ω₋. With m = 0.07 electron masses, the energies are:

- n = 10¹⁷ cm⁻³: ħω_p = 13.4 meV, modes at 12.1 and 36.4 meV.
- n = 10¹⁸ cm⁻³: ħω_p = 42.3 meV, modes at 29.8 and 46.9 meV.

If the upper mode is mistaken for the LO phonon, the squared ratio changes from 1.190 to 1.220 in the first case and to 2.021 in the second. The bare frequency can be recovered when both modes are seen. The product of the roots gives ω_p = ω₊ω₋/ω_TO, and their sum gives

ω_LO² = ω₊² + ω₋² − ω_p².

For the lower density, ħω_p = 12.1×36.4/33 = 13.3 meV and ħω_LO = √(36.4² + 12.1² − 13.3²) = 36.0 meV. These formulas hold for undamped carriers at small q and leave out the thermal or Fermi motion of the electrons. That motion is not negligible at the wavevectors of phonon scattering. Take a degenerate electron gas at zero temperature, in the random-phase approximation, at q = 0.107 nm⁻¹. At 10¹⁸ cm⁻³ the upper mode lies near 54 meV instead of 46.9 meV. At 10¹⁷ cm⁻³ the upper mode hardly moves, but no sharp lower mode remains at 12.1 meV: electron-hole excitations reach up to about 23 meV there and damp it strongly. Temperature matters too. In the same approximation at 300 K and the same q, the upper mode at 10¹⁸ cm⁻³ lies near 61 meV and is several meV wide. At 10¹⁷ cm⁻³ it stays near 36.6 meV, and again there is no sharp lower mode.

### Smaller corrections

**Temperature.** If the LO energy is taken at another temperature and is 0.3 meV too high, an assumed size, the squared ratio rises by 0.020. This exceeds the difference between the two central values above.

**Damping.** A friction term −γẇ in (4) replaces ω² by ω² + iγω in the permittivity. Its static value is unchanged, and (1) holds for the undamped frequencies. The zero obeys ω² + iγω − ω_LO² = 0, so its real part squared is ω_LO² − γ²/4, and likewise for the pole. For ħγ = 0.5 meV, the ratio formed from these real parts changes by 1.1×10⁻⁵.

**Electronic dispersion.** An electronic transition at energy E_t contributes to the susceptibility in proportion to 1/(E_t² − ħ²ω²). For transitions at or above a gap of 1.4 eV, the relative change of ε_∞ − 1 between zero and 36 meV is at most 6.6×10⁻⁴.

**Retardation.** An electron with energy 2ħω_LO that emits one phonon transfers the least momentum when it continues straight ahead. In a parabolic band

q_min = [√(4mħω_LO) − √(2mħω_LO)]/ħ = 0.107 nm⁻¹.

The wavevector of light is of order ω_TO√ε_s/c = 6.0×10⁻⁴ nm⁻¹, smaller by a factor of about 180. The full Maxwell equations lower ω_TO at q_min by a relative 2.6×10⁻⁶.

**Phonon dispersion.** In the point-ion lattice, at the same value of q_min a, the LO frequency differs from its long-wave value by a relative 8.1×10⁻⁵. This is the most favourable case. If the same electron is scattered straight backward, it transfers 0.62 nm⁻¹, and the difference grows to 2.8×10⁻³. These numbers indicate a size; the dispersion of GaAs was not computed.

**Strong fields.** In a static field, (4) gives s = Z*eE/(μω_TO²). At 0.4 MV/cm, a rough breakdown field, s = 9.3×10⁻⁵ nm, or 0.04 percent of the bond length of 0.247 nm. So small a displacement makes the harmonic treatment plausible up to breakdown, though the anharmonic terms were not evaluated.

### Where the relation does not carry over

The inputs above are typical of bulk GaAs to the two figures given. Real channels depart from the model by doping, and also by composition and geometry. At 10¹⁸ electrons per cm³ the apparent squared ratio moves from 1.190 to about 2 in the long-wave limit if the upper coupled mode is taken for the LO phonon. In the zero-temperature random-phase approximation this mode rises further with q, until near 0.16 nm⁻¹ it enters the range of electron-hole excitations and becomes damped; at 0.18 nm⁻¹ it is about 8 meV wide.

A crystal or alloy with several polar vibrations has several poles and zeros in ε(ω). If each coordinate obeys an undamped linear equation like (4), the permittivity is

ε(ω) = ε_∞ Π_j (ω_LO,j² − ω²)/(ω_TO,j² − ω²),

since a rational function is fixed by its poles, its zeros and its limit at high frequency. At ω = 0 the product of all squared ratios equals ε_s/ε_∞. A single pair taken from such a material does not in general satisfy (1).

At a flat interface with an insulator of constant permittivity ε_i, a further mode appears. Its potential falls off as exp(−q|z|) on both sides, and continuity of the normal component of D requires ε(ω) = −ε_i. With (13),

ε_∞(ω_LO² − ω²) = −ε_i(ω_TO² − ω²),

ω² = (ε_∞ω_LO² + ε_iω_TO²)/(ε_∞ + ε_i).

This frequency lies between ω_TO and ω_LO. The bulk matrix element (16) does not describe its coupling, so a thin channel needs the interface modes as well. The formula above is for a single interface. In a thin film the fields of the two faces overlap and the mode splits. For a film 5 nm thick between insulators with ε_i = 4, at q = 0.107 nm⁻¹, the GaAs values give 34.3 and 35.8 meV instead of 35.2 meV. In this model the interface modes are calculated from the bulk permittivity (13), whose parameters still obey (1). The values computed by the program are collected in the numerical output that follows.

Computed values

```
LATTICE TEST (model ions, Hartree atomic units)
cube edge 10.0 bohr
springs: unlike 0.02, like 0.01 hartree/bohr^2
masses 130000, 140000 m_e; polarizabilities 10, 30 bohr^3
wavevector 0.001 x 2pi/a along [100]
charge 0.3 e: (LO/TO)^2 = 1.07770, eps_s/eps_inf = 1.07771
  lowest w^2 3.48e-12, without like springs 5.53e-13 a.u.
charge 0.5 e: (LO/TO)^2 = 1.24192, eps_s/eps_inf = 1.24192
  lowest w^2 3.08e-12, without like springs 1.52e-13 a.u.
charge 0.7 e: (LO/TO)^2 = 1.57908, eps_s/eps_inf = 1.57908
  lowest w^2 2.17e-12, without like springs -7.49e-13 a.u.
next lines: charge 0.5 e
LST mismatch at this q 1.25e-06, at 10 times this q 1.25e-04
eps_inf = 7.0966, eps_s = 8.8134
w_TO = 9.9919e-04, w_LO = 1.1135e-03 hartree/hbar
w_LO from Born-Huang coefficients = 1.1135e-03 hartree/hbar
b12 = 3.69321e-04, b21 = 3.69321e-04 a.u.
Born charge: direct 1.5161 e, formula 1.5161 e
strain part of eps: direct 1.4599, formula 1.4600
GaAs EXAMPLE (rough values)
LO 36 meV, TO 33 meV, eps_s 13, eps_inf 11
(LO/TO)^2 = 1.190, rounding range 1.123 to 1.261
eps_s/eps_inf = 1.182, rounding range 1.087 to 1.286
LO/TO = 1.091, rounding range 1.060 to 1.123
first-power law also allowed by rounded data: True
predicted eps_s = 13.09, range 11.8 to 14.5
1/eps_inf-1/eps_s = 0.0140, range 0.0070 to 0.0212
same from frequencies = 0.0145, range 0.0095 to 0.0197
cube edge 0.57 nm, masses 70 and 75 u
Born charge = 2.20 e
NEGLECTED EFFECTS (GaAs, rough inputs)
electron mass 0.07 m_e, gap 1.4 eV
n = 1e+17 cm^-3: plasma energy 13.4 meV
  coupled modes 12.1 and 36.4 meV; (upper/TO)^2 = 1.220
n = 1e+18 cm^-3: plasma energy 42.3 meV
  coupled modes 29.8 and 46.9 meV; (upper/TO)^2 = 2.021
damping 0.5 meV: change of (LO/TO)^2 = 1.1e-05
LO data off by 0.3 meV (temperature): change of (LO/TO)^2 = 0.020
electronic dispersion: relative change of eps_inf-1 below 6.6e-04
e14 0.16 C/m^2, c44 60 GPa: strain part of eps = 0.048
smallest emitted q, electron at 2 LO energies: 0.107 nm^-1
light wavevector scale: 6.0e-04 nm^-1
retardation: relative TO lowering at emitted q = 2.6e-06
model lattice, same q*a: size of relative LO change = 8.1e-05
field 0.4 MV/cm: ionic shift 9.3e-05 nm, bond 0.247 nm
```
